**Zero-energy edge states of zigzag graphene: window and decay length**

With edge period a, edge wavevector k and D = 2cos(ka/2), a semi-infinite zigzag edge has a normalizable zero-energy state when |D| < 1, that is for 2π/3 < ka < 4π/3. Its amplitude decays over λ = (√3a/2)/(−ln|D|). The program builds Hamiltonians from atomic coordinates and asserts that the zero mode of a 60-row strip with one extra A row sits at the zigzag edge inside this window and at the other end outside it. It also asserts the mode's sublattice, row ratio, edge weight and fitted decay length. Further assertions cover the coupling of the two edges of a ribbon, the first-order shift from second-neighbour hopping, and the consistency of a mean-field treatment of on-site repulsion. For a = 0.246 nm the output gives λ = 2.21, 0.44 and 0.18 nm at ka = 0.70π, 0.80π and 0.90π. With the rough value U = 2.7 eV, mean field splits the edge level by about 0.75 eV at ka = π, where this is the largest of the neglected effects that the program estimates. Near the ends of the window the coupling of the two edges of the ribbon can matter as much.

## Numerical verification

```python
"""Zero-energy states of a semi-infinite zigzag graphene edge.

Result under test: with D = 2 cos(k a / 2), a normalizable zero-energy state
exists only for |D| < 1 (2 pi/3 < k a < 4 pi/3). It lies on the sublattice A
of the edge atoms, changes by the factor -D from row to row, and its amplitude
decays over lambda = (sqrt(3) a / 2) / (-ln |D|).

Symbols: a = period along the edge, k = wavevector along the edge,
t = nearest-neighbour hopping (matrix element -t), t2 = second-neighbour
matrix element, U = on-site repulsion, q = distance of k from the window end.
Hamiltonians are built from atomic coordinates, not from the row equations.
"""
import numpy as np
from scipy import constants

a = 0.246            # nm, rough graphene value
t = 2.7              # eV, rough
t2_size = 0.1        # eV, rough
U = 2.7              # eV, rough
temperature = 300.0  # K
ribbon_rows = 24
bond = a / np.sqrt(3)
row_spacing = np.sqrt(3) * a / 2


def atoms(rows, extra_a_row=False):
    """Coordinates ordered A0, B0, A1, B1, ...; optionally end on an A row."""
    sites = []
    for n in range(rows + int(extra_a_row)):
        sites.append((n * a / 2, 1.5 * n * bond))
        sites.append(((n + 1) * a / 2, (1.5 * n + 0.5) * bond))
    if extra_a_row:
        sites.pop()
    return np.array(sites)


def hamiltonian(ka, sites, t2=0.0):
    """Bloch sum over all neighbours found by their distance."""
    x = np.mod(sites[:, 0], a)
    y = sites[:, 1]
    dy = y[None, :] - y[:, None]
    h = np.zeros((len(x), len(x)), dtype=complex)
    for image in range(-2, 3):
        dx = x[None, :] - x[:, None] + image * a
        distance = np.hypot(dx, dy)
        phase = np.exp(1j * ka * dx / a)
        h += -t * phase * (np.abs(distance - bond) < 0.05 * bond)
        h += t2 * phase * (np.abs(distance - a) < 0.05 * bond)
    assert np.max(np.abs(h.imag)) < 1e-10
    return h.real


def row_factor(ka):
    return 2 * np.cos(ka / 2)


def decay_length(ka):
    return row_spacing / (-np.log(abs(row_factor(ka))))


# A strip with one more A row than B rows has one zero mode at every k.
strip_rows = 60
strip = atoms(strip_rows, extra_a_row=True)


def zero_mode(ka):
    energy, vectors = np.linalg.eigh(hamiltonian(ka, strip))
    order = np.argsort(np.abs(energy))
    assert abs(energy[order[0]]) < 1e-10
    assert abs(energy[order[1]]) > 1e-3
    return vectors[:, order[0]]


def fitted_length(ka, rows=15):
    amplitude = np.abs(zero_mode(ka)[0:2 * rows:2])
    slope = np.polyfit(strip[0:2 * rows:2, 1], np.log(amplitude), 1)[0]
    return -1 / slope


# Window of wavevectors: is the zero mode bound to the zigzag edge?
k_count = 60
edge_count = 0
for ka in 2 * np.pi * (np.arange(k_count) + 0.5) / k_count:
    mode = zero_mode(ka)
    assert np.sum(mode[1::2] ** 2) < 1e-16
    at_zigzag_edge = np.sum(mode[:strip_rows] ** 2) > 0.5
    assert at_zigzag_edge == (2 * np.pi / 3 < ka < 4 * np.pi / 3)
    edge_count += int(at_zigzag_edge)
edge_fraction = edge_count / k_count
assert abs(edge_fraction - 1 / 3) < 1 / k_count

# Row ratio, edge weight and decay length on both sides of k a = pi.
for ka in np.pi * np.array([0.70, 0.80, 0.90, 1.20]):
    mode = zero_mode(ka)
    assert abs(mode[2] / mode[0] + row_factor(ka)) < 1e-9
    finite_norm = 1 - row_factor(ka) ** (2 * (strip_rows + 1))
    assert abs(mode[0] ** 2 * finite_norm - (1 - row_factor(ka) ** 2)) < 1e-9
    assert abs(fitted_length(ka) / decay_length(ka) - 1) < 1e-5
centre_weight = zero_mode(np.pi)[0] ** 2
assert abs(centre_weight - 1) < 1e-10

# Behaviour near the window end; the neglected term is of order (q a)^2.
for qa in (0.02, 0.05, 0.10):
    near_length = fitted_length(2 * np.pi / 3 + qa)
    assert abs(near_length * (qa / a) * (1 + qa / np.sqrt(3)) - 1) < qa ** 2

# Finite width: coupling of the states at the two edges.
ribbon = atoms(ribbon_rows)
ribbon_width = ribbon[-1, 1] - ribbon[0, 1]


def width_energy_formula(ka):
    d = abs(row_factor(ka))
    return t * d ** ribbon_rows * (1 - d ** 2)


def width_energy_numeric(ka):
    return np.min(np.abs(np.linalg.eigvalsh(hamiltonian(ka, ribbon))))


for ka in (0.78 * np.pi, 0.80 * np.pi):
    ratio = width_energy_numeric(ka) / width_energy_formula(ka)
    assert abs(ratio - 1) < 1e-5

# Second neighbours: slope of the edge level with t2, and the Dirac energy.
wide_rows = 40
wide_ribbon = atoms(wide_rows)


def edge_level(ka, t2):
    levels = np.linalg.eigvalsh(hamiltonian(ka, wide_ribbon, t2))
    return np.mean(levels[wide_rows - 1:wide_rows + 1])


step = 1e-3
for ka in np.pi * np.array([0.80, 0.90, 1.00]):
    slope = (edge_level(ka, step) - edge_level(ka, -step)) / (2 * step)
    assert abs(slope + 2 + row_factor(ka) ** 2) < 1e-4
angles = np.arange(6) * np.pi / 3
dirac_slope = np.sum(np.cos(4 * np.pi / 3 * np.cos(angles)))
assert abs(dirac_slope + 3) < 1e-12

# Mean-field repulsion at half filling with opposite moments on the edges.
# Particle-hole symmetry gives n_down = 1 - n_up, which is checked below.


def kinetic_stack(mesh):
    ka_values = np.pi * (np.arange(mesh) + 0.5) / mesh
    return np.array([hamiltonian(ka, ribbon) for ka in ka_values])


def solve_spin(kinetic, other_density):
    potential = np.diag(U * (other_density - 0.5))
    energy, vectors = np.linalg.eigh(kinetic + potential)
    occupied = vectors[:, :, :ribbon_rows]
    density = np.mean(np.sum(occupied ** 2, axis=2), axis=0)
    gap = np.min(energy[:, ribbon_rows] - energy[:, ribbon_rows - 1])
    return density, gap


def mean_field(mesh):
    kinetic = kinetic_stack(mesh)
    n_up = 0.5 + 0.1 * (-1.0) ** np.arange(2 * ribbon_rows)
    for _ in range(150):
        new_density, gap = solve_spin(kinetic, 1 - n_up)
        change = np.max(np.abs(new_density - n_up))
        n_up = new_density
        if change < 1e-7:
            break
    assert change < 1e-7
    n_down, _ = solve_spin(kinetic, n_up)
    assert np.max(np.abs(n_down - (1 - n_up))) < 1e-6
    return n_up, n_up[0] - n_down[0], gap


_, coarse_moment, _ = mean_field(20)
n_up, edge_moment, mean_field_gap = mean_field(40)
assert abs(edge_moment - coarse_moment) < 0.005
h_centre = hamiltonian(np.pi, ribbon) + np.diag(U * (0.5 - n_up))
levels = np.linalg.eigvalsh(h_centre)
centre_splitting = levels[ribbon_rows] - levels[ribbon_rows - 1]
assert abs(centre_splitting - U * edge_moment) < 1e-5
assert edge_moment > 0.05

thermal_energy = constants.k * temperature / constants.e

print(f"edge period a = {a:.3f} nm")
print(f"bond length = {bond:.4f} nm")
print(f"row spacing = {row_spacing:.4f} nm")
print(f"hopping t = {t:.2f} eV")
print(f"window start k = {2 * np.pi / (3 * a):.3f} 1/nm")
print(f"window centre k = {np.pi / a:.3f} 1/nm")
print(f"window end k = {4 * np.pi / (3 * a):.3f} 1/nm")
print(f"fraction of k mesh with edge state = {edge_fraction:.4f}")
print(f"edge states per length, both spins = {2 / (3 * a):.3f} 1/nm")
print(f"edge-row weight at ka = pi: {centre_weight:.4f}")
for fraction in (0.70, 0.80, 0.90):
    ka = fraction * np.pi
    d = row_factor(ka)
    print(f"ka = {fraction:.2f} pi: k = {ka / a:.3f} 1/nm, D = {d:.4f}")
    print(f"  edge-row weight 1 - D^2 = {1 - d ** 2:.4f}")
    print(f"  amplitude decay length = {decay_length(ka):.4f} nm")
    print(f"  same, fitted to strip mode = {fitted_length(ka):.4f} nm")
    print(f"  probability decay length = {decay_length(ka) / 2:.4f} nm")
q = (0.70 * np.pi - 2 * np.pi / 3) / a
print(f"ka = 0.70 pi: q = {q:.4f} 1/nm, 1/q = {1 / q:.4f} nm")
print(f"  1/[q(1+qa/sqrt3)] = {1 / (q * (1 + q * a / 3 ** 0.5)):.4f} nm")
print(f"ribbon: {ribbon_rows} rows, width = {ribbon_width:.3f} nm")
for fraction in (0.70, 0.80):
    ka = fraction * np.pi
    print(f"width energy +-E at ka = {fraction:.2f} pi:")
    print(f"  diagonalization = {1000 * width_energy_numeric(ka):.4f} meV")
    print(f"  weak-coupling formula = {1000 * width_energy_formula(ka):.4f} meV")
print(f"second-neighbour element |t2| = {t2_size:.2f} eV")
for fraction in (0.70, 0.80, 0.90, 1.00):
    shift = t2_size * (1 - row_factor(fraction * np.pi) ** 2)
    print(f"  |shift| from Dirac energy, {fraction:.2f} pi = {shift:.4f} eV")
print(f"thermal energy at {temperature:.0f} K = {thermal_energy:.4f} eV")
print(f"on-site repulsion U = {U:.2f} eV")
print(f"mean-field edge moment m = {edge_moment:.3f} Bohr magnetons")
print(f"mean-field splitting at ka = pi: {centre_splitting:.3f} eV")
print(f"smallest mean-field ribbon gap on coarse k mesh = {mean_field_gap:.3f} eV")
print("success")
```

It prints:

```
edge period a = 0.246 nm
bond length = 0.1420 nm
row spacing = 0.2130 nm
hopping t = 2.70 eV
window start k = 8.514 1/nm
window centre k = 12.771 1/nm
window end k = 17.028 1/nm
fraction of k mesh with edge state = 0.3333
edge states per length, both spins = 2.710 1/nm
edge-row weight at ka = pi: 1.0000
ka = 0.70 pi: k = 8.939 1/nm, D = 0.9080
  edge-row weight 1 - D^2 = 0.1756
  amplitude decay length = 2.2070 nm
  same, fitted to strip mode = 2.2070 nm
  probability decay length = 1.1035 nm
ka = 0.80 pi: k = 10.217 1/nm, D = 0.6180
  edge-row weight 1 - D^2 = 0.6180
  amplitude decay length = 0.4427 nm
  same, fitted to strip mode = 0.4427 nm
  probability decay length = 0.2214 nm
ka = 0.90 pi: k = 11.494 1/nm, D = 0.3129
  edge-row weight 1 - D^2 = 0.9021
  amplitude decay length = 0.1833 nm
  same, fitted to strip mode = 0.1833 nm
  probability decay length = 0.0917 nm
ka = 0.70 pi: q = 0.4257 1/nm, 1/q = 2.3491 nm
  1/[q(1+qa/sqrt3)] = 2.2152 nm
ribbon: 24 rows, width = 4.971 nm
width energy +-E at ka = 0.70 pi:
  diagonalization = 48.4343 meV
  weak-coupling formula = 46.7366 meV
width energy +-E at ka = 0.80 pi:
  diagonalization = 0.0161 meV
  weak-coupling formula = 0.0161 meV
second-neighbour element |t2| = 0.10 eV
  |shift| from Dirac energy, 0.70 pi = 0.0176 eV
  |shift| from Dirac energy, 0.80 pi = 0.0618 eV
  |shift| from Dirac energy, 0.90 pi = 0.0902 eV
  |shift| from Dirac energy, 1.00 pi = 0.1000 eV
thermal energy at 300 K = 0.0259 eV
on-site repulsion U = 2.70 eV
mean-field edge moment m = 0.276 Bohr magnetons
mean-field splitting at ka = pi: 0.745 eV
smallest mean-field ribbon gap on coarse k mesh = 0.212 eV
success
```
